# Thomas-Fermi screening length of a monolayer, and where it fails: a program that tests the result

```python
"""Thomas-Fermi screening in a two-valley, spin-degenerate monolayer.

Result under test: the screening wave number at zero temperature is
    q_s = g * m / (kappa * a0),   1/q_s = about 0.11 nm,
with g = spin times valley degeneracy, m = mass in electron masses,
kappa = mean relative permittivity of the two surrounding half-spaces,
a0 = bohr radius. The program also tests where this description fails.
Units: nm and eV. C = e^2/(4 pi eps0) in eV nm; D = density of states
in 1/(eV nm^2); kF = Fermi wave number; b = hbar^2/(2 mass) in eV nm^2.
The half-screening length is 1/q at the wave number q where the mobile
electrons halve the potential.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, j0

# Model parameters
g_spin, g_valley, mass, kappa = 2, 2, 0.5, 4.0
density_cm2 = 1e13
lattice, thickness, r0 = 0.32, 0.6, 4.0
temperature, contact_step, period = 300.0, 0.3, 20.0

g = g_spin * g_valley
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
b = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
kT = sc.k * temperature / sc.e
n = density_cm2 * 1e-14
D = g / (4 * np.pi * b)
q_s = g * mass / (kappa * a0)
length = 1 / q_s
E_F = n / D
kF = np.sqrt(4 * np.pi * n / g)

# Density of states: count the plane waves of a periodic box
box = 2000.0
index = np.arange(-600, 601)
k_squared = (2 * np.pi / box)**2 * (index[:, None]**2 + index[None, :]**2)
for energy in (-0.05, E_F, 0.1, 0.2):
    counted = g * np.count_nonzero(b * k_squared < energy) / box**2
    expected = D * max(energy, 0.0)
    assert abs(counted - expected) <= 2e-3 * expected
assert abs(b * kF**2 / E_F - 1) < 1e-10


def sheet_potential(q, states, alpha, eps_below, eps_above):
    """Finite-difference Poisson solution at a sheet with unit test charge.

    alpha is the in-plane polarizability (nm) of the bound electrons.
    """
    half = 2000
    size = 2 * half + 1
    h = 0.01 / q
    face = np.r_[np.full(half + 1, eps_below), np.full(half + 1, eps_above)]
    total = face[:-1] + face[1:]
    bands = np.zeros((3, size))
    bands[0, 1:] = face[1:-1] / h**2
    bands[2, :-1] = face[1:-1] / h**2
    bands[1] = -total / h**2 - q**2 * total / 2
    bands[1, half] -= 4 * np.pi * (C * states + alpha * q**2) / h
    source = np.zeros(size)
    source[half] = -4 * np.pi * C / h
    return solve_banded((1, 1), bands, source)[half]


# Sheet electrostatics with unequal media whose mean permittivity is kappa
for q in (0.3, 2.0, q_s, 25.0):
    bare = sheet_potential(q, 0.0, 0.0, 1.0, 2 * kappa - 1)
    assert abs(bare * kappa * q / (2 * np.pi * C) - 1) < 1e-4
    screened = sheet_potential(q, D, 0.0, 1.0, 2 * kappa - 1)
    assert abs(screened / bare / (q / (q + q_s)) - 1) < 1e-4
    alpha = r0 / (2 * np.pi)
    polar = sheet_potential(q, D, alpha, 1.0, 2 * kappa - 1)
    formula = 2 * np.pi * C / (kappa * q + r0 * q**2 + kappa * q_s)
    assert abs(polar / formula - 1) < 1e-4


def response_ratio(q, k_fermi):
    """Static free-electron response divided by D."""
    if q <= 2 * k_fermi:
        return 1.0
    u = (2 * k_fermi / q)**2
    return u / (1 + np.sqrt(1 - u))


# Free-electron response from its principal-value integral
def half_chord(x):
    return np.sqrt(max(kF**2 - x**2, 0.0))


for ratio in (0.4, 1.2, 1.7, 2.3, 3.5, 8.0):
    q = ratio * kF
    if ratio < 2:
        integral = quad(half_chord, -kF, kF, weight="cauchy",
                        wvar=-q / 2, limit=400)[0]
    else:
        integral = quad(lambda x: half_chord(x) / (x + q / 2),
                        -kF, kF, limit=400)[0]
    direct = g * integral / (2 * np.pi**2 * b * q)
    assert abs(direct / (D * response_ratio(q, kF)) - 1) < 1e-4


# Thermal reduction of the long-wave response
def thermal_density(mu):
    top = max(mu, 0.0) + 40 * kT
    return D * quad(lambda e: expit((mu - e) / kT), 0, top,
                    epsabs=1e-13, epsrel=1e-11, limit=200)[0]


mu = brentq(lambda x: thermal_density(x) - n, -0.5, 0.5, xtol=1e-13)
step = 1e-4
slope = (thermal_density(mu + step) - thermal_density(mu - step)) / (2 * step)
thermal_factor = 1 - np.exp(-E_F / kT)
assert abs(slope / (D * thermal_factor) - 1) < 1e-4


# Finite thickness with a uniform charge profile
def form_factor(x):
    return 2 * (x - 1 + np.exp(-x)) / x**2


for x in (0.5, 2.5, 6.0):
    direct = 2 * dblquad(lambda w, z: np.exp(-x * (z - w)),
                         0, 1, lambda z: 0.0, lambda z: z)[0]
    assert abs(direct / form_factor(x) - 1) < 1e-7


# Point charge in the plane: fraction of the unscreened potential left
def fraction_tf(x):
    return x * quad(lambda t: np.exp(-t) * t / (x * x + t * t)**1.5,
                    0, np.inf, epsabs=1e-13, limit=200)[0]


for x in (1.0, q_s * lattice, 20.0):
    bessel = mp.quadosc(lambda s: mp.besselj(0, s * x) / (s + 1),
                        [0, mp.inf], omega=x)
    assert abs(float(1 - x * bessel) - fraction_tf(x)) < 1e-5
tail_ratio = fraction_tf(30.0) * 30.0**2
assert abs(tail_ratio - 1) < 0.02


def fraction_finite_kf(r, k_fermi, q_max):
    def integrand(q):
        pull = q_s * response_ratio(q, k_fermi)
        return j0(q * r) * pull / (q + pull)
    low = quad(integrand, 0, 2 * k_fermi, limit=2000)[0]
    high = quad(integrand, 2 * k_fermi, q_max, limit=2000)[0]
    return 1 - r * (low + high)


left_tf = fraction_tf(q_s * lattice)
dense_limit = fraction_finite_kf(lattice, 200.0, 4000.0)
assert abs(dense_limit - left_tf) < 3e-3
left_kf = fraction_finite_kf(lattice, kF, 300.0)
assert left_kf > 2 * left_tf


# Half-screening lengths with the neglected effects
def half_length(balance):
    return 1 / brentq(balance, 1e-3, 100.0)


len_kf = half_length(lambda q: q - q_s * response_ratio(q, kF))
len_thick = half_length(lambda q: q - q_s * form_factor(q * thickness))
len_polar = half_length(lambda q: kappa * (q - q_s) + r0 * q**2)
len_both = half_length(lambda q: kappa * q + r0 * q**2
                       - kappa * q_s * response_ratio(q, kF))
len_thermal = length / thermal_factor
len_one_spin = kappa * a0 / (g_valley * mass)
assert min(len_kf, len_thick, len_polar, len_both, len_thermal) > length

spacing = 1 / np.sqrt(np.pi * n)
r_s = spacing * mass / (kappa * a0)
n_match = g * (q_s / 2)**2 / (4 * np.pi)
cell_area = np.sqrt(3) / 2 * lattice**2
q_smooth = 2 * np.pi / period
smooth_tf = q_smooth / (q_smooth + q_s)
carrier_free = kappa * q_smooth + r0 * q_smooth**2
smooth_polar = carrier_free / (carrier_free + kappa * q_s)

assert abs(length - 0.11) < 0.005
assert length < min(lattice, thickness, spacing, 1 / (2 * kF))
assert q_smooth < 2 * kF < q_s
assert contact_step > E_F

print(f"spin degeneracy: {g_spin}; valley degeneracy: {g_valley}")
print(f"mass: {mass:.2f} electron masses; permittivity: {kappa:.1f}")
print(f"bohr radius: {a0:.5f} nm")
print(f"C = e^2/(4 pi eps0): {C:.4f} eV nm")
print(f"density of states D: {D:.4f} 1/(eV nm^2)")
print(f"screening wave number q_s: {q_s:.3f} 1/nm")
print(f"screening length 1/q_s: {length:.4f} nm = {length/a0:.3f} bohr")
print(f"carrier density: {density_cm2:.2e} cm^-2")
print(f"lattice constant (hexagonal): {lattice:.2f} nm")
print(f"layer thickness: {thickness:.2f} nm")
print(f"polarization length r0: {r0:.1f} nm")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Fermi energy: {E_F:.4f} eV")
print(f"Fermi wave number kF: {kF:.4f} 1/nm")
print(f"1/(2 kF): {1/(2*kF):.3f} nm")
print(f"q_s/(2 kF): {q_s/(2*kF):.2f}")
print(f"electron spacing 1/sqrt(pi n): {spacing:.3f} nm")
print(f"interaction parameter r_s: {r_s:.2f}")
print(f"screening length / lattice constant: {length/lattice:.3f}")
print(f"electrons in disc of radius 1/q_s: {n*np.pi*length**2:.5f}")
print(f"density where 2 kF = q_s: {n_match*1e14:.3e} cm^-2")
print(f"  electrons per cell there: {n_match*cell_area:.3f}")
print(f"  Fermi energy there: {n_match/D:.3f} eV")
print(f"q_s r at one lattice constant: {q_s*lattice:.3f}")
print(f"potential left there, Thomas-Fermi: {left_tf:.4f}")
print(f"potential left there, finite kF: {left_kf:.4f}")
print(f"fraction times (q_s r)^2 at q_s r = 30: {tail_ratio:.4f}")
print(f"half-screening length, finite kF: {len_kf:.3f} nm")
print(f"half-screening length, thickness: {len_thick:.3f} nm")
print(f"half-screening length, layer polarizability: {len_polar:.3f} nm")
print(f"half-screening length, finite kF + polarizability: {len_both:.3f} nm")
print(f"thermal factor of D: {thermal_factor:.4f}")
print(f"long-wave screening length at temperature: {len_thermal:.4f} nm")
print(f"screening length, one spin per valley: {len_one_spin:.4f} nm")
print(f"contact step: {contact_step:.2f} eV")
print(f"contact step / Fermi energy: {contact_step/E_F:.2f}")
print(f"smooth potential: period {period:.0f} nm, q {q_smooth:.4f} 1/nm")
print(f"fraction left, thin sheet: {smooth_tf:.4f}")
print(f"fraction left, polarizable sheet: {smooth_polar:.4f}")
print("no test failed")
```

Running it gives:

```
spin degeneracy: 2; valley degeneracy: 2
mass: 0.50 electron masses; permittivity: 4.0
bohr radius: 0.05292 nm
C = e^2/(4 pi eps0): 1.4400 eV nm
density of states D: 4.1773 1/(eV nm^2)
screening wave number q_s: 9.449 1/nm
screening length 1/q_s: 0.1058 nm = 2.000 bohr
carrier density: 1.00e+13 cm^-2
lattice constant (hexagonal): 0.32 nm
layer thickness: 0.60 nm
polarization length r0: 4.0 nm
temperature: 300 K; kT: 0.0259 eV
Fermi energy: 0.0239 eV
Fermi wave number kF: 0.5605 1/nm
1/(2 kF): 0.892 nm
q_s/(2 kF): 8.43
electron spacing 1/sqrt(pi n): 1.784 nm
interaction parameter r_s: 4.21
screening length / lattice constant: 0.331
electrons in disc of radius 1/q_s: 0.00352
density where 2 kF = q_s: 7.104e+14 cm^-2
  electrons per cell there: 0.630
  Fermi energy there: 1.701 eV
q_s r at one lattice constant: 3.024
potential left there, Thomas-Fermi: 0.0687
potential left there, finite kF: 0.3673
fraction times (q_s r)^2 at q_s r = 30: 0.9903
half-screening length, finite kF: 0.533 nm
half-screening length, thickness: 0.220 nm
half-screening length, layer polarizability: 0.383 nm
half-screening length, finite kF + polarizability: 0.694 nm
thermal factor of D: 0.6039
long-wave screening length at temperature: 0.1753 nm
screening length, one spin per valley: 0.2117 nm
contact step: 0.30 eV
contact step / Fermi energy: 12.53
smooth potential: period 20 nm, q 0.3142 1/nm
fraction left, thin sheet: 0.0322
fraction left, polarizable sheet: 0.0419
no test failed
```
